# Stored Holes and Depletion Charge in Schottky and Junction Diode Turn-Off: verification in Python

```python
"""
Result under test: on the same n-type layer, a junction diode turns off later
than a Schottky diode because it must lose stored holes Q_s = I_F*tau, whereas
both must supply a similar depletion displacement charge Delta Q_d.
Charge-control estimates:
  storage time    t_s = tau*ln(1 + I_F/I_R)
  depletion time  t_d = (R*K/a)*(artanh(s2/a) - artanh(s1/a))
with s = sqrt(Vbi_eff - V), a = sqrt(Vbi_eff + V_R), K = A*sqrt(2*eps*q*N).
I_F forward current, I_R initial reverse current, tau hole lifetime, R circuit
resistance, V_R reverse supply, A area, N donor density, V diode voltage.
Internal units: cm, ns, nC, A, V, nF, ohm. Turn-off ends at V = -0.9*V_R.
The independent side is a hole diffusion equation coupled to the circuit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp

q = const.e
temperature = 300.0
VT = const.k * temperature / q
eps = 11.7 * const.epsilon_0 / 100.0       # F/cm
donors = 2e16                              # cm^-3
acceptors = 1e19                           # cm^-3
ni = 1e10                                  # cm^-3, rough silicon value
Nc = 2.8e19                                # cm^-3, rough silicon value
D = 12e-9                                  # cm^2/ns, holes
mobility_n = 1100.0                        # cm^2/Vs
area = 1e-2                                # cm^2
width0 = 20e-4                             # cm
tau0 = 1000.0                              # ns
barrier = 0.70                             # eV
richardson = 110.0                         # A/cm^2/K^2
VR, R, IF0 = 5.0, 500.0, 10e-3

Jsn = richardson * temperature**2 * np.exp(-barrier / VT)
Vbi_schottky = barrier - VT * np.log(Nc / donors)
Vbi_junction = VT * np.log(acceptors * donors / ni**2)
# Majority-carrier tails lower the effective potential by about kT/q per side.
# This fails for the p+ junction at forward bias, where holes spill over more
# strongly: Poisson's equation with holes gives a junction displacement charge
# of about 1.73 nC, some 5% above the value from this correction.
Vbi_eff = {"schottky": Vbi_schottky - VT, "junction": Vbi_junction - 2 * VT}
electron_sat = {"schottky": Jsn * area, "junction": 0.0}
K = area * np.sqrt(2 * eps * q * donors) * 1e9   # nC/V^0.5


def depletion_charge(V, kind):
    return K * np.sqrt(Vbi_eff[kind] - V)


def hole_saturation_density(width, tau):
    L = np.sqrt(D * tau)
    return q * ni**2 * L * np.tanh(width / L) / (donors * tau * 1e-9)


def charge_control(kind, IF=IF0, width=width0, tau=tau0):
    """Closed-form estimates of voltages, charges and times."""
    hole_sat = hole_saturation_density(width, tau) * area
    total_sat = hole_sat + electron_sat[kind]
    VF = VT * np.log1p(IF / total_sat)
    IR = (VR + VF) / R
    hole_fraction = hole_sat / total_sat
    ts = tau * np.log1p(IF / IR) if kind == "junction" else 0.0
    a = np.sqrt(Vbi_eff[kind] + VR)
    s1 = np.sqrt(Vbi_eff[kind] - VF)
    s2 = np.sqrt(Vbi_eff[kind] + 0.9 * VR)
    td = R * K / a * (np.arctanh(s2 / a) - np.arctanh(s1 / a))
    dQ = depletion_charge(-VR, kind) - depletion_charge(VF, kind)
    return dict(VF=VF, IR=IR, ts=ts, td=td, total=ts + td, dQ=dQ,
                stored=hole_fraction * IF * tau, fraction=hole_fraction,
                extracted=IR * ts + dQ)


def simulate(kind, IF=IF0, width=width0, tau=tau0, cells=60):
    """Finite-volume hole diffusion with depletion capacitance and resistor."""
    s = np.linspace(0, 1, cells + 1)
    edges = width * np.expm1(4 * s) / np.expm1(4)
    h = np.diff(edges)
    centres = 0.5 * (edges[1:] + edges[:-1])
    g0 = D / centres[0]
    M = -np.eye(cells) / tau
    M[0, 0] -= g0 / h[0]
    for j in range(cells - 1):
        g = D / (centres[j + 1] - centres[j])
        M[j, j] -= g / h[j]
        M[j + 1, j] += g / h[j]
        M[j, j + 1] += g / h[j + 1]
        M[j + 1, j + 1] -= g / h[j + 1]
    source = np.zeros(cells)
    source[0] = g0
    unit_charge = np.linalg.solve(-M, source)
    line_density = q * area * ni**2 / donors * 1e9      # nC/cm
    hole_sat = line_density * g0 * (1 - unit_charge[0] / h[0])
    In0 = electron_sat[kind]
    VF = VT * np.log1p(IF / (In0 + hole_sat))
    holes = unit_charge * line_density * np.expm1(VF / VT)

    def rhs(t, y):
        charge, V = y[:cells], y[cells]
        boost = np.expm1(V / VT)
        edge = line_density * boost
        hole_current = g0 * (edge - charge[0] / h[0])
        reverse_current = (VR + V) / R
        capacitance = K / (2 * np.sqrt(Vbi_eff[kind] - V))
        dV = (-reverse_current - hole_current - In0 * boost) / capacitance
        return np.r_[M @ charge + source * edge, dV, reverse_current]

    def turned_off(t, y):
        return y[cells] + 0.9 * VR
    turned_off.direction = -1
    sol = solve_ivp(rhs, (0, 4000), np.r_[holes, VF, 0.0], method="BDF",
                    rtol=1e-6, atol=1e-9, events=turned_off,
                    dense_output=True)
    assert sol.success and len(sol.t_events[0]) == 1
    return dict(time=sol.t_events[0][0], extracted=sol.y[-1, -1], VF=VF,
                stored=holes.sum(), hole_sat=hole_sat,
                V100=sol.sol(100.0)[cells], V300=sol.sol(300.0)[cells],
                edge_density=ni**2 / donors * np.exp(VF / VT))


def poisson_charge(band_bending):
    """Depletion charge in nC from the full Poisson equation with electrons."""
    u0 = band_bending / VT
    depth = np.sqrt(2 * u0)
    x = np.linspace(0, depth + 12, 800)
    rest = np.maximum(depth - x, 0)
    sol = solve_bvp(lambda z, u: np.vstack((u[1], -np.expm1(-u[0]))),
                    lambda left, right: np.array([left[0] - u0, right[0]]),
                    x, np.vstack((rest**2 / 2, -rest)),
                    tol=1e-6, max_nodes=30000)
    assert sol.success
    fine = np.linspace(0, depth + 12, 20001)
    density = -np.expm1(-sol.sol(fine)[0])
    integral = np.sum((density[1:] + density[:-1]) / 2) * (fine[1] - fine[0])
    debye = np.sqrt(eps * VT / (q * donors))
    return q * donors * area * debye * integral * 1e9


pn = charge_control("junction")
sb = charge_control("schottky")
pn_sim = simulate("junction")
sb_sim = simulate("schottky")

# Displacement charge against the full electrostatic solution.
dQ_poisson = (poisson_charge(Vbi_schottky + VR)
              - poisson_charge(Vbi_schottky - sb["VF"]))
assert abs(dQ_poisson / sb["dQ"] - 1) < 2e-3

# Stored charge per unit hole current from the continuous diffusion profile.
L0 = np.sqrt(D * tau0)


def profile(x):
    return np.cosh((width0 - x) / L0) / np.cosh(width0 / L0)


step = width0 * 1e-5
edge_flux = D * (profile(-step) - profile(step)) / (2 * step)
tau_from_profile = quad(profile, 0, width0)[0] / edge_flux
assert abs(tau_from_profile / tau0 - 1) < 1e-5
J0p = hole_saturation_density(width0, tau0)
assert abs(pn_sim["hole_sat"] / (J0p * area) - 1) < 0.01

# Times: finite hole transit overlaps the two phases of the junction diode.
pn_error = pn_sim["time"] / pn["total"] - 1
assert abs(pn_error) < 0.15
assert abs(sb_sim["time"] / sb["total"] - 1) < 0.03
assert abs(pn_sim["extracted"] / pn["extracted"] - 1) < 0.04
assert abs(sb_sim["extracted"] / sb["extracted"] - 1) < 0.03
assert pn_sim["time"] > 2 * sb_sim["time"]

# A thinner layer must approach the charge-control limit.
thin = charge_control("junction", width=5e-4)
thin_sim = simulate("junction", width=5e-4)
thin_error = thin_sim["time"] / thin["total"] - 1
assert abs(thin_error) < 0.03 and abs(thin_error) < abs(pn_error)

# Interventions on the supposed cause: lifetime and forward current.
killed_sim = simulate("junction", tau=1.0)
assert abs(killed_sim["time"] / sb_sim["time"] - 1) < 0.05
low_pn = simulate("junction", IF=1e-4)
low_sb = simulate("schottky", IF=1e-4)
assert abs(low_pn["time"] / low_sb["time"] - 1) < 0.10
assert abs(low_sb["time"] / sb_sim["time"] - 1) < 0.10

# Forward current at which hole and displacement charges are equal.
I_equal = pn["IR"] * np.expm1(pn["dQ"] / (pn["IR"] * tau0))
equal_sim = simulate("junction", IF=I_equal)
equal_dQ = charge_control("junction", IF=I_equal)["dQ"]
equal_ratio = equal_sim["extracted"] / equal_dQ
assert 1.8 < equal_ratio < 2.2

# Sizes of neglected effects; material inputs here are rough values.
field = depletion_charge(-VR, "schottky") * 1e-9 / (area * eps)  # V/cm
critical_field = 4e5
breakdown = eps * critical_field**2 / (2 * q * donors)
lowering = np.sqrt(q * field / (4 * np.pi * eps))
mass = 0.2 * const.m_e
tunnel_factor = np.exp((q * const.hbar * field * 100)**2
                       / (24 * mass * (const.k * temperature)**3))
leak300 = Jsn * area * np.exp(lowering / VT) * tunnel_factor
VT400 = const.k * 400 / q
leak400 = area * richardson * 400**2 * np.exp(-(barrier - lowering) / VT400)
resistivity = 1 / (q * mobility_n * donors)
series_drop = IF0 * resistivity * width0 / area
drift_ratio = IF0 / area * resistivity * L0 / VT
relaxation_ps = eps * resistivity * 1e12
emitter_depth, emitter_D, gap_narrowing = 5e-4, 4.0, 0.06
J0e = (q * ni**2 * np.exp(gap_narrowing / VT) * emitter_D
       / (acceptors * emitter_depth))
forward_depletion = (depletion_charge(pn["VF"], "junction") * 1e-9
                     / (q * donors * area))
J_scr = (q * ni * forward_depletion / (2 * tau0 * 1e-9)
         * np.exp(pn["VF"] / (2 * VT)))
trap_density = 1 / (1e-15 * 1e7 * tau0 * 1e-9)
depletion_width = field * eps / (q * donors)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Temperature", temperature, "K")
show("Donor density", donors, "cm^-3")
show("Layer width", width0 * 1e4, "um")
show("Area", area, "cm^2")
show("Hole diffusion constant", D * 1e9, "cm^2/s")
show("Hole lifetime", tau0, "ns")
show("Barrier", barrier, "eV")
show("Forward current", IF0 * 1e3, "mA")
show("Reverse supply", VR, "V")
show("Resistor", R, "ohm")
show("Built-in voltage, Schottky", Vbi_schottky, "V")
show("Built-in voltage, junction", Vbi_junction, "V")
show("Electron saturation density, Schottky", Jsn, "A/cm^2", 3)
show("Hole saturation density", J0p, "A/cm^2", 3)
show("Forward voltage, Schottky", sb["VF"], "V")
show("Forward voltage, junction", pn["VF"], "V")
show("Initial reverse current, Schottky", sb["IR"] * 1e3, "mA")
show("Initial reverse current, junction", pn["IR"] * 1e3, "mA")
show("Hole current fraction, Schottky", sb["fraction"], "(ratio)", 3)
show("Stored hole charge, Schottky", sb["stored"] * 1e6, "fC", 3)
show("Stored hole charge, junction", pn["stored"], "nC")
show("Displacement charge, Schottky", sb["dQ"], "nC")
show("Displacement charge, full Poisson", dQ_poisson, "nC")
show("Displacement charge, junction, formula", pn["dQ"], "nC")
show("Extracted hole charge, formula", pn["IR"] * pn["ts"], "nC")
show("Total extracted, junction, formula", pn["extracted"], "nC")
show("Total extracted, junction, diffusion", pn_sim["extracted"], "nC")
show("Total extracted, Schottky, diffusion", sb_sim["extracted"], "nC")
show("Storage time, formula", pn["ts"], "ns")
show("Depletion time, junction, formula", pn["td"], "ns")
show("Turn-off, junction, formula", pn["total"], "ns")
show("Turn-off, junction, diffusion", pn_sim["time"], "ns")
show("Turn-off, Schottky, formula", sb["total"], "ns")
show("Turn-off, Schottky, diffusion", sb_sim["time"], "ns")
show("Turn-off ratio, diffusion", pn_sim["time"] / sb_sim["time"], "", 3)
print(f"Junction V at 100, 300 ns: {pn_sim['V100']:.3f}, "
      f"{pn_sim['V300']:.3f} V")
print(f"Schottky V at 100, 300 ns: {sb_sim['V100']:.3f}, "
      f"{sb_sim['V300']:.3f} V")
show("Hole transit scale W^2/(3D)", width0**2 / (3 * D), "ns")
print(f"Formula shortfall at 20, 5 um: {100*pn_error:.2f}, "
      f"{100*thin_error:.2f} %")
show("Junction turn-off with 1 ns lifetime", killed_sim["time"], "ns")
print(f"Turn-off at 0.1 mA, junction, Schottky: {low_pn['time']:.1f}, "
      f"{low_sb['time']:.1f} ns")
show("Equal-charge forward current", I_equal * 1e3, "mA")
show("Extracted/displacement charge there", equal_ratio, "(ratio)")
show("Junction edge holes/donors", pn_sim["edge_density"] / donors, "", 3)
show("Emitter/base saturation current", J0e / J0p, "(ratio)", 2)
show("Space-charge recombination/current", J_scr * area / IF0, "", 2)
show("Layer resistance voltage drop", series_drop * 1e3, "mV", 2)
show("Hole drift/diffusion, Schottky", drift_ratio, "(ratio)", 2)
show("Dielectric relaxation time", relaxation_ps, "ps", 2)
show("Reverse depletion width", depletion_width * 1e4, "um", 3)
show("Peak reverse field", field * 1e-6, "MV/cm", 3)
show("Rough breakdown voltage", breakdown, "V", 2)
show("Image-force barrier lowering", lowering * 1e3, "meV", 3)
show("Tunnelling leakage factor, rough", tunnel_factor, "", 3)
show("Deep-trap/donor density", trap_density / donors, "(ratio)", 2)
show("Schottky leakage at 300 K", leak300 * 1e6, "uA", 2)
show("Schottky leakage at 400 K", leak400 * 1e3, "mA", 2)
print("all assertions hold")
```

Running it gives:

```
Temperature: 300 K
Donor density: 2e+16 cm^-3
Layer width: 20 um
Area: 0.01 cm^2
Hole diffusion constant: 12 cm^2/s
Hole lifetime: 1000 ns
Barrier: 0.7 eV
Forward current: 10 mA
Reverse supply: 5 V
Resistor: 500 ohm
Built-in voltage, Schottky: 0.5127 V
Built-in voltage, junction: 0.9108 V
Electron saturation density, Schottky: 1.72e-05 A/cm^2
Hole saturation density: 1.45e-12 A/cm^2
Forward voltage, Schottky: 0.2836 V
Forward voltage, junction: 0.7048 V
Initial reverse current, Schottky: 10.57 mA
Initial reverse current, junction: 11.41 mA
Hole current fraction, Schottky: 8.39e-08 (ratio)
Stored hole charge, Schottky: 0.839 fC
Stored hole charge, junction: 10 nC
Displacement charge, Schottky: 1.541 nC
Displacement charge, full Poisson: 1.541 nC
Displacement charge, junction, formula: 1.652 nC
Extracted hole charge, formula: 7.181 nC
Total extracted, junction, formula: 8.833 nC
Total extracted, junction, diffusion: 8.719 nC
Total extracted, Schottky, diffusion: 1.527 nC
Storage time, formula: 629.4 ns
Depletion time, junction, formula: 292.5 ns
Turn-off, junction, formula: 921.9 ns
Turn-off, junction, diffusion: 968 ns
Turn-off, Schottky, formula: 290.9 ns
Turn-off, Schottky, diffusion: 289.5 ns
Turn-off ratio, diffusion: 3.34 
Junction V at 100, 300 ns: 0.692, 0.673 V
Schottky V at 100, 300 ns: -1.842, -4.555 V
Hole transit scale W^2/(3D): 111.1 ns
Formula shortfall at 20, 5 um: 5.00, 0.16 %
Junction turn-off with 1 ns lifetime: 283.2 ns
Turn-off at 0.1 mA, junction, Schottky: 297.4, 281.8 ns
Equal-charge forward current: 1.778 mA
Extracted/displacement charge there: 1.975 (ratio)
Junction edge holes/donors: 0.173 
Emitter/base saturation current: 0.09 (ratio)
Space-charge recombination/current: 0.0067 
Layer resistance voltage drop: 0.57 mV
Hole drift/diffusion, Schottky: 0.038 (ratio)
Dielectric relaxation time: 0.29 ps
Reverse depletion width: 0.596 um
Peak reverse field: 0.184 MV/cm
Rough breakdown voltage: 26 V
Image-force barrier lowering: 47.6 meV
Tunnelling leakage factor, rough: 1.37 
Deep-trap/donor density: 0.005 (ratio)
Schottky leakage at 300 K: 1.5 uA
Schottky leakage at 400 K: 1.1 mA
all assertions hold
```
